# Growing a proton beside ammonia: electrostatics, polarisation and higher orders: test program

```python
# Result under test: growing a point charge lam from 0 to 1 at a fixed site R
# near ammonia changes the restricted Hartree-Fock energy by
#   E(1)-E(0) = V0(R) + (1/2) E''(0) + a3 + remainder,
# V0 = electrostatic potential of unperturbed ammonia at R,
# E''(0) = quadratic form of the coupled density-response kernel,
# a3 = cubic Taylor coefficient obtained from first-order orbitals only.
# Atomic units inside; lam is the charge in units of e. The basis is fixed.
from types import SimpleNamespace
import numpy as np
from numpy.polynomial import Chebyshev, Polynomial
from scipy import constants as sc
from pyscf import gto, scf, ao2mo

BASIS = "def2-tzvp"
bohr_in_angstrom = sc.physical_constants["Bohr radius"][0] * 1e10
hartree_in_kjmol = sc.physical_constants["Hartree energy"][0] * sc.N_A / 1000
bond_angstrom = 1.02
bond = bond_angstrom / bohr_in_angstrom
corners = np.array([[1, -1, -1], [-1, 1, -1], [-1, -1, 1], [1, 1, 1]])
corners = corners * bond / np.sqrt(3)
hydrogens, site = corners[:3], corners[3]
ammonia = [("N", (0.0, 0.0, 0.0))] + [("H", tuple(x)) for x in hydrogens]
nuclear_potential = 7 / np.linalg.norm(site) + sum(
    1 / np.linalg.norm(site - x) for x in hydrogens)


def make_system(atoms):
    mol = gto.M(atom=atoms, basis=BASIS, unit="Bohr", verbose=0)
    with mol.with_rinv_origin(site):
        inverse_distance = mol.intor("int1e_rinv")
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    return SimpleNamespace(mol=mol, core=core, inv=inverse_distance,
                           eri=mol.intor("int2e", aosym="s8"))


def solve(system, lam, guess=None):
    """Self-consistent energy, site potential and density at charge lam."""
    mf = scf.RHF(system.mol)
    hamiltonian = system.core - lam * system.inv
    mf.get_hcore = lambda *args: hamiltonian
    mf._eri = system.eri
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-11, 1e-7, 100
    mf.kernel(dm0=guess)
    assert mf.converged
    density = np.asarray(mf.make_rdm1())
    potential = nuclear_potential - np.sum(density * system.inv)
    orbital_values = system.mol.eval_gto("GTOval_sph", site[None, :])[0]
    return SimpleNamespace(mf=mf, energy=mf.e_tot + lam * nuclear_potential,
                           potential=potential, density=density,
                           site_density=orbital_values @ density @ orbital_values)


def response(system, state):
    """Second and third Taylor coefficients, uncoupled value, stability."""
    mf = state.mf
    occupied = mf.mo_coeff[:, mf.mo_occ > 0]
    virtual = mf.mo_coeff[:, mf.mo_occ == 0]
    no, nv = occupied.shape[1], virtual.shape[1]
    gap = (mf.mo_energy[mf.mo_occ == 0][None, :]
           - mf.mo_energy[mf.mo_occ > 0][:, None])
    ovov = ao2mo.general(system.eri, (occupied, virtual, occupied, virtual),
                         compact=False).reshape(no, nv, no, nv)
    oovv = ao2mo.general(system.eri, (occupied, occupied, virtual, virtual),
                         compact=False).reshape(no, no, nv, nv)
    exchange = oovv.transpose(0, 2, 1, 3) + ovov.transpose(0, 3, 2, 1)
    size = no * nv
    triplet = np.diag(gap.ravel()) - exchange.reshape(size, size)
    singlet = triplet + 4 * ovov.reshape(size, size)
    w = -occupied.T @ system.inv @ virtual
    U = -np.linalg.solve(singlet, w.ravel()).reshape(no, nv)
    density1 = 2 * occupied @ U @ virtual.T
    density1 = density1 + density1.T
    coulomb, exch = mf.get_jk(system.mol, density1)
    fock1 = -system.inv + coulomb - exch / 2
    fock_oo = occupied.T @ fock1 @ occupied
    fock_vv = virtual.T @ fock1 @ virtual
    third = 2 * np.trace(U @ fock_vv @ U.T) - 2 * np.trace(U.T @ fock_oo @ U)
    return SimpleNamespace(second=2 * np.sum(w * U), third=third,
                           uncoupled=-2 * np.sum(w**2 / gap),
                           singlet=np.linalg.eigvalsh(singlet)[0],
                           triplet=np.linalg.eigvalsh(triplet)[0])


with_site = make_system(ammonia + [("ghost-H", tuple(site))])
without_site = make_system(ammonia)
results = {}
for name, system in (("with", with_site), ("without", without_site)):
    start = solve(system, 0.0)
    end = solve(system, 1.0, start.density)
    orders, end_response = response(system, start), response(system, end)
    # Both endpoints must be true minima, also against spin polarisation.
    assert min(orders.singlet, orders.triplet) > 0
    assert min(end_response.singlet, end_response.triplet) > 0
    total = end.energy - start.energy
    rest = total - start.potential - orders.second - orders.third
    results[name] = SimpleNamespace(start=start, end=end, orders=orders,
                                    end_response=end_response,
                                    total=total, rest=rest)
full, bare = results["with"], results["without"]

# The endpoint must be the ordinary ammonium ion, solved from its own guess.
ion = gto.M(atom=ammonia + [("H", tuple(site))], basis=BASIS, unit="Bohr",
            charge=1, verbose=0)
ion_mf = scf.RHF(ion)
ion_mf.conv_tol, ion_mf.conv_tol_grad = 1e-11, 1e-7
ion_mf.kernel()
assert ion_mf.converged and abs(ion_mf.e_tot - full.end.energy) < 1e-8

# All four protons of the tetrahedral ion feel the same outside potential.
ion_density = np.asarray(ion_mf.make_rdm1())
for k in range(4):
    with ion.with_rinv_origin(corners[k]):
        electronic = np.sum(ion_density * ion.intor("int1e_rinv"))
    nuclear = 7 / bond + sum(1 / np.linalg.norm(corners[k] - corners[j])
                             for j in range(4) if j != k)
    assert abs(nuclear - electronic - full.end.potential) < 2e-6

# The integral of the site potential over the growing charge gives the energy.
points, weights = np.polynomial.legendre.leggauss(8)
path_integral = sum(
    0.5 * wt * solve(with_site, 0.5 * (x + 1), full.start.density).potential
    for x, wt in zip(points, weights))
assert abs(path_integral - full.total) < 2e-6


def coefficients_from_energies(half_width, count):
    """Taylor coefficients at lam=0 from total energies only."""
    nodes = half_width * np.cos(np.pi * (np.arange(count) + 0.5) / count)
    values = [solve(with_site, x, full.start.density).energy
              - full.start.energy for x in nodes]
    fit = Chebyshev.fit(nodes, values, count - 1,
                        domain=[-half_width, half_width])
    return fit.convert(kind=Polynomial).coef


wide = coefficients_from_energies(0.40, 17)
narrow = coefficients_from_energies(0.30, 15)
assert abs(wide[1] - full.start.potential) < 1e-6
assert abs(wide[2] - full.orders.second) < 2e-6
assert abs(wide[3] - full.orders.third) < 2e-5
assert abs(wide[4] - narrow[4]) < 1e-4
assert abs(wide[5] - narrow[5]) < 1e-3

# Concavity: the potential falls along the path and brackets the energy.
charges = [0.0, 0.25, 0.5, 0.75, 1.0]
profile = [full.start.potential]
profile += [solve(with_site, q, full.start.density).potential
            for q in charges[1:-1]]
profile.append(full.end.potential)
assert np.all(np.diff(profile) < 0)
assert full.end.potential < full.total < full.start.potential

# A larger variational space cannot raise the energy at either endpoint.
ghost_lowering = full.start.energy - bare.start.energy
assert ghost_lowering < 0 and full.end.energy < bare.end.energy
own_basis_total = full.end.energy - bare.start.energy

print(f"Method: restricted Hartree-Fock, {BASIS}")
print(f"N-H and N-site distance: {bond_angstrom:.2f} angstrom")
print(f"N-H and N-site distance: {bond:.5f} bohr")
print(f"Basis functions with site: {with_site.mol.nao}")
print(f"Basis functions without site: {without_site.mol.nao}")
print(f"Nuclear part of site potential: {nuclear_potential:.6f} hartree/e")
for name, r in results.items():
    print(f"--- {name} basis functions on the site ---")
    print(f"E(0): {r.start.energy:.6f} hartree")
    print(f"E(1): {r.end.energy:.6f} hartree")
    print(f"Order 1, electrostatic: {r.start.potential:.6f} hartree")
    print(f"Order 2, coupled polarisation: {r.orders.second:.6f} hartree")
    print(f"Order 2, uncoupled value: {r.orders.uncoupled:.6f} hartree")
    print(f"Order 3: {r.orders.third:.6f} hartree")
    print(f"Remainder beyond order 3: {r.rest:.6f} hartree")
    print(f"All orders beyond 2: {r.orders.third + r.rest:.6f} hartree")
    print(f"Total E(1)-E(0): {r.total:.6f} hartree")
    print(f"Total E(1)-E(0): {r.total * hartree_in_kjmol:.1f} kJ/mol")
    print(f"Electron density at site, lam=0: {r.start.site_density:.4f} bohr^-3")
    print(f"Electron density at site, lam=1: {r.end.site_density:.4f} bohr^-3")
print("--- growth path and series, with site functions ---")
for q, v in zip(charges, profile):
    print(f"Site potential at lam={q:.2f}: {v:.6f} hartree/e")
print(f"Path integral of potential: {path_integral:.6f} hartree")
print(f"Order 4 from energies: {wide[4]:.4f} hartree")
print(f"Order 5 from energies: {wide[5]:.3f} hartree")
partial = np.cumsum([full.start.potential, full.orders.second,
                     full.orders.third, wide[4], wide[5]])
for n, value in enumerate(partial, 1):
    print(f"Sum to order {n}: {value:.4f}, minus total: "
          f"{value - full.total:.4f} hartree")
print(f"Lowest singlet stability root, lam=1: "
      f"{full.end_response.singlet:.4f} hartree")
print(f"Lowest triplet stability root, lam=1: "
      f"{full.end_response.triplet:.4f} hartree")
print(f"Ghost-basis change of E(0): {ghost_lowering:.6f} hartree")
print(f"Protonation energy, own bases: {own_basis_total:.6f} hartree")
print(f"Protonation energy, own bases: "
      f"{own_basis_total * hartree_in_kjmol:.1f} kJ/mol")
print("success")
```

Output:

```
Method: restricted Hartree-Fock, def2-tzvp
N-H and N-site distance: 1.02 angstrom
N-H and N-site distance: 1.92752 bohr
Basis functions with site: 55
Basis functions without site: 49
Nuclear part of site potential: 4.584707 hartree/e
--- with basis functions on the site ---
E(0): -56.218005 hartree
E(1): -56.563046 hartree
Order 1, electrostatic: -0.083540 hartree
Order 2, coupled polarisation: -0.197983 hartree
Order 2, uncoupled value: -0.193520 hartree
Order 3: -0.040748 hartree
Remainder beyond order 3: -0.022770 hartree
All orders beyond 2: -0.063518 hartree
Total E(1)-E(0): -0.345041 hartree
Total E(1)-E(0): -905.9 kJ/mol
Electron density at site, lam=0: 0.0487 bohr^-3
Electron density at site, lam=1: 0.3905 bohr^-3
--- without basis functions on the site ---
E(0): -56.217354 hartree
E(1): -56.473116 hartree
Order 1, electrostatic: -0.089540 hartree
Order 2, coupled polarisation: -0.156453 hartree
Order 2, uncoupled value: -0.158870 hartree
Order 3: -0.010029 hartree
Remainder beyond order 3: 0.000260 hartree
All orders beyond 2: -0.009768 hartree
Total E(1)-E(0): -0.255761 hartree
Total E(1)-E(0): -671.5 kJ/mol
Electron density at site, lam=0: 0.0486 bohr^-3
Electron density at site, lam=1: 0.1050 bohr^-3
--- growth path and series, with site functions ---
Site potential at lam=0.00: -0.083540 hartree/e
Site potential at lam=0.25: -0.191363 hartree/e
Site potential at lam=0.50: -0.322452 hartree/e
Site potential at lam=0.75: -0.487188 hartree/e
Site potential at lam=1.00: -0.697917 hartree/e
Path integral of potential: -0.345041 hartree
Order 4 from energies: -0.0176 hartree
Order 5 from energies: -0.004 hartree
Sum to order 1: -0.0835, minus total: 0.2615 hartree
Sum to order 2: -0.2815, minus total: 0.0635 hartree
Sum to order 3: -0.3223, minus total: 0.0228 hartree
Sum to order 4: -0.3399, minus total: 0.0052 hartree
Sum to order 5: -0.3442, minus total: 0.0008 hartree
Lowest singlet stability root, lam=1: 0.6145 hartree
Lowest triplet stability root, lam=1: 0.3803 hartree
Ghost-basis change of E(0): -0.000651 hartree
Protonation energy, own bases: -0.345692 hartree
Protonation energy, own bases: -907.6 kJ/mol
success
```
